# Philip's inverse method for a power-law diffusion front: a numerical check

```python
"""
Result under test: for c_t = (D(c) c_x)_x, c(x,0) = 0, c(0,t) = 1,
the profile x/sqrt(t) = 1 - c**n (c = 0 beyond the front) belongs to
    D(c) = (n/2) c**n [1 - c**n/(n+1)],  n > 0,
when no solute is bound at the front.
c: concentration / surface concentration; x, t: scaled depth and time.
With dimensions x/sqrt(t) = lam*(1 - c**n), and D is multiplied by lam**2.
bound: solute bound at the moving front per unit volume swept (normally 0).
"""
import math
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy import constants


def diffusivity(c, n):
    return 0.5 * n * c**n * (1 - c**n / (n + 1))


def simulate(D, cells_per_unit, length):
    """Conservative explicit solution at t = 1, from an empty medium."""
    dx = 1.0 / cells_per_unit
    x = np.arange(int(round(length * cells_per_unit)) + 1) * dx
    table_c = np.linspace(0, 1, 4001)
    table_D = D(table_c)
    # Potential F with dF/dc = D, so that the flux is -dF/dx.
    table_F = np.concatenate(([0.0], np.cumsum(
        0.5 * (table_D[1:] + table_D[:-1]) * np.diff(table_c))))
    steps = math.ceil(table_D.max() / (0.4 * dx**2))
    factor = 1.0 / (steps * dx**2)
    c = np.zeros_like(x)
    c[0] = 1.0
    for _ in range(steps):
        F = np.interp(c, table_c, table_F)
        c[1:-1] += factor * (F[2:] - 2 * F[1:-1] + F[:-2])
    assert c[-2] < 1e-6, "domain too short"
    return x, c


def content(x, c):
    return float(np.sum(0.5 * (c[1:] + c[:-1]) * np.diff(x)))


def depth_at(x, c, level):
    i = int(np.where(c >= level)[0][-1])
    return float(x[i] + (c[i] - level) / (c[i] - c[i + 1]) * (x[i + 1] - x[i]))


# Inversion straight from the profile: numerical slope and numerical area.
worst_inversion = 0.0
for n in (0.5, 1.0, 2.0, 3.0):
    def phi(c):
        return 1 - c**n
    for c in (0.1, 0.4, 0.7, 0.95):
        h = 1e-5
        slope = (phi(c + h) - phi(c - h)) / (2 * h)
        area = quad(phi, 0, c, epsabs=1e-12, epsrel=1e-12)[0]
        worst_inversion = max(worst_inversion,
                              abs(-0.5 * slope * area - diffusivity(c, n)))
assert worst_inversion < 1e-7

# Differential equation and front flux, with and without binding.
mp.mp.dps = 30
worst_residual = mp.mpf(0)
worst_front = mp.mpf(0)
for n in (mp.mpf("0.5"), mp.mpf(1), mp.mpf(2)):
    for bound in (mp.mpf(0), mp.mpf("0.25")):
        def conc(x, t):
            return (1 - x / mp.sqrt(t)) ** (1 / n)

        def flux(x, t):
            c = conc(x, t)
            D = diffusivity(c, n) + n * bound * c ** (n - 1) / 2
            return -D * mp.diff(lambda y: conc(y, t), x)

        x0, t0 = mp.mpf("0.5"), mp.mpf(2)
        residual = (mp.diff(lambda s: conc(x0, s), t0)
                    + mp.diff(lambda y: flux(y, t0), x0))
        worst_residual = max(worst_residual, abs(residual))
        # Analytic slope near the singular front avoids stepping across it.
        gap = mp.mpf("1e-16")
        c = gap ** (1 / n)
        D = diffusivity(c, n) + n * bound * c ** (n - 1) / 2
        front_flux = D * gap ** (1 / n - 1) / (n * mp.sqrt(t0))
        front_speed = mp.diff(mp.sqrt, t0)
        worst_front = max(worst_front, abs(front_flux - bound * front_speed))
        if bound == 0:
            surface_flux = flux(mp.mpf(0), t0)
            expected = n / (2 * (n + 1) * mp.sqrt(t0))
            assert abs(surface_flux - expected) < mp.mpf("1e-10")
assert worst_residual < mp.mpf("1e-10")
assert worst_front < mp.mpf("1e-7")

# Position and height of the interior maximum for n < 1.
grid = np.linspace(0, 1, 100001)
values = diffusivity(grid, 0.5)
c_peak, D_peak = grid[values.argmax()], values.max()
assert abs(c_peak - ((0.5 + 1) / 2) ** (1 / 0.5)) < 1e-3
assert abs(D_peak - 0.5 * (0.5 + 1) / 8) < 1e-8
for n in (1.0, 2.0, 3.0):
    assert np.all(np.diff(diffusivity(grid, n)) >= 0)

print("TESTS IN SCALED UNITS (dimensionless)")
print(f"largest inversion error: {worst_inversion:.1e}")
print(f"largest equation residual: {float(worst_residual):.1e}")
print(f"largest front-balance error: {float(worst_front):.1e}")
print(f"n=0.5: D peaks at c = {c_peak:.4f}, D = {D_peak:.5f}")
print("Forward simulation, 80 and 160 cells per unit length:")

# The solver is given D only; it must find the profile and the uptake.
for n in (0.5, 1.0, 2.0, 3.0):
    errors = []
    for cells in (80, 160):
        x, c = simulate(lambda u: diffusivity(u, n), cells, 1.3)
        target = np.maximum(1 - x, 0) ** (1 / n)
        errors.append(content(x, np.abs(c - target)))
    uptake = content(x, c)
    assert errors[1] < 0.01 and errors[1] < 0.75 * errors[0]
    assert abs(uptake - n / (n + 1)) < 0.01
    print(f"n={n:.1f}: D(1) = {diffusivity(1.0, n):.4f}, mean error "
          f"{errors[0]:.5f} -> {errors[1]:.5f}")
    print(f"  uptake simulated {uptake:.4f}, formula {n / (n + 1):.4f}")

# Worked example: donor diffusion from a constant source, n = 1.
surface_conc = 2e20      # cm^-3
surface_D = 3e-14        # cm^2/s
anneal = 1800.0          # s
carriers = 1e19          # intrinsic carriers at anneal temperature, cm^-3
level_conc = 1e18        # concentration that defines the depth, cm^-3
temperature = 1273.0     # K
activation = 4.0         # eV
temp_error = 5.0         # K
nm_per_cm = 1e7

lam = math.sqrt(surface_D / diffusivity(1.0, 1.0))
front_cm = lam * math.sqrt(anneal)
front_nm = front_cm * nm_per_cm
dose = surface_conc * front_cm / 2
dose_integral = quad(lambda z: surface_conc * (1 - z / front_nm),
                     0, front_nm)[0] / nm_per_cm
assert abs(dose / dose_integral - 1) < 1e-10

print("EXAMPLE: DONOR DIFFUSION, n = 1")
print(f"surface concentration: {surface_conc:.1e} cm^-3")
print(f"surface diffusivity: {surface_D:.1e} cm^2/s")
print(f"anneal time: {anneal:.0f} s")
print(f"lambda: {lam:.3e} cm/s^0.5")
print(f"front depth: {front_nm:.1f} nm")
print(f"dose: {dose:.3e} cm^-2")
print(f"surface flux at end: {dose / (2 * anneal):.3e} cm^-2 s^-1")
for z in (50.0, 100.0):
    fraction = 1 - z / front_nm
    print(f"at {z:.0f} nm: C = {fraction * surface_conc:.3e} cm^-3, "
          f"D = {lam**2 * diffusivity(fraction, 1.0):.2e} cm^2/s")

# Neglected effects: intrinsic carriers, and the shape of the law.
ratio = carriers / surface_conc


def electrons(c):
    """Charge neutrality: e - ratio**2/e = c, in surface units."""
    return 0.5 * (c + np.sqrt(c**2 + 4 * ratio**2))


def field_factor(c):
    return 1 + c / np.sqrt(c**2 + 4 * ratio**2)


def D_with_carriers(c):
    return 0.25 * electrons(c) * field_factor(c) * (1 - c / 2)


def D_unbent(c):
    return 0.5 * c


for c in (0.01, 0.1, 0.8):
    h = 1e-6
    log_slope = (np.log(electrons(c + h)) - np.log(electrons(c - h))) / (2 * h)
    assert abs(1 + c * log_slope - field_factor(c)) < 1e-7
    assert abs(electrons(c) - ratio**2 / electrons(c) - c) < 1e-12

level = level_conc / surface_conc
base_depth = (1 - level) * front_nm
print("NEGLECTED EFFECTS")
print(f"intrinsic carriers: {carriers:.1e} cm^-3")
print(f"low-concentration D: {lam**2 * D_with_carriers(0.0):.2e} cm^2/s")
print(f"depth at {level_conc:.0e} cm^-3, model: {base_depth:.1f} nm")
for name, law in (("with intrinsic carriers", D_with_carriers),
                  ("without bending factor", D_unbent)):
    depths, doses = [], []
    for cells in (80, 160):
        x, c = simulate(law, cells, 2.5)
        depths.append(depth_at(x, c, level) * front_nm)
        doses.append(content(x, c) * front_cm * surface_conc)
    assert abs(depths[1] - depths[0]) < 0.03 * depths[1]
    assert abs(doses[1] / doses[0] - 1) < 0.02
    print(f"{name}: depth {depths[1]:.1f} nm "
          f"({100 * (depths[1] / base_depth - 1):+.1f} %)")
    print(f"  dose {doses[1]:.3e} cm^-2 ({100 * (doses[1] / dose - 1):+.1f} %)")
    print(f"  mesh shift: depth {depths[1] - depths[0]:+.2f} nm, "
          f"dose {100 * (doses[1] / doses[0] - 1):+.2f} %")

boltzmann_eV = constants.k / constants.e
exponent = activation / boltzmann_eV * (
    1 / temperature - 1 / (temperature + temp_error))
depth_change = math.exp(exponent / 2) - 1
print(f"temperature: {temperature:.0f} K, activation: {activation:.1f} eV")
print(f"front shift for +{temp_error:.0f} K: {100 * depth_change:+.1f} %, "
      f"{depth_change * front_nm:+.1f} nm")

print("PASS")
```

Printed output:

```
TESTS IN SCALED UNITS (dimensionless)
largest inversion error: 7.8e-11
largest equation residual: 0.0e+00
largest front-balance error: 3.5e-09
n=0.5: D peaks at c = 0.5625, D = 0.09375
Forward simulation, 80 and 160 cells per unit length:
n=0.5: D(1) = 0.0833, mean error 0.00004 -> 0.00001
  uptake simulated 0.3333, formula 0.3333
n=1.0: D(1) = 0.2500, mean error 0.00005 -> 0.00001
  uptake simulated 0.5000, formula 0.5000
n=2.0: D(1) = 0.6667, mean error 0.00034 -> 0.00012
  uptake simulated 0.6667, formula 0.6667
n=3.0: D(1) = 1.1250, mean error 0.00084 -> 0.00033
  uptake simulated 0.7500, formula 0.7500
EXAMPLE: DONOR DIFFUSION, n = 1
surface concentration: 2.0e+20 cm^-3
surface diffusivity: 3.0e-14 cm^2/s
anneal time: 1800 s
lambda: 3.464e-07 cm/s^0.5
front depth: 147.0 nm
dose: 1.470e+15 cm^-2
surface flux at end: 4.082e+11 cm^-2 s^-1
at 50 nm: C = 1.320e+20 cm^-3, D = 2.65e-14 cm^2/s
at 100 nm: C = 6.392e+19 cm^-3, D = 1.61e-14 cm^2/s
NEGLECTED EFFECTS
intrinsic carriers: 1.0e+19 cm^-3
low-concentration D: 1.50e-15 cm^2/s
depth at 1e+18 cm^-3, model: 146.2 nm
with intrinsic carriers: depth 152.0 nm (+4.0 %)
  dose 1.471e+15 cm^-2 (+0.1 %)
  mesh shift: depth -0.09 nm, dose -0.01 %
without bending factor: depth 167.3 nm (+14.4 %)
  dose 1.845e+15 cm^-2 (+25.5 %)
  mesh shift: depth -0.21 nm, dose -0.00 %
temperature: 1273 K, activation: 4.0 eV
front shift for +5 K: +7.4 %, +10.9 nm
PASS
```
